# Order of Gamma2' and Gamma25' in gray tin from empirical form factors: test program

```python
"""Order of the Gamma2' and Gamma25' levels of gray tin in a local
empirical pseudopotential without spin-orbit coupling.

Result under test: D = E(Gamma2') - E(Gamma25') fixes the order, D rises with
the form factor V8, and the order reverses where D(V8) = 0.
In 15 plane waves each level is the lower root of a 2x2 matrix:
  Gamma2' : diagonal 3t+3V8, 4t+4V8 ; coupling sqrt(6)(V3+V11)
  Gamma25': diagonal 3t-V8,  4t     ; coupling sqrt(2)(V3-V11)
Symbols: t = (2 pi a0/a)^2 Ry; V3, V8, V11 = form factors in Ry at
|G|^2 = 3, 8, 11 in units (2 pi/a)^2; atoms at +-(a/8)(1,1,1).
"""
import itertools
import numpy as np
from scipy.optimize import brentq
from scipy.constants import physical_constants, k as k_B, e as q_e

RY = physical_constants["Rydberg constant times hc in eV"][0]
BOHR = physical_constants["Bohr radius"][0] * 1e10
A_LAT = 6.49                       # angstrom
V_TIN = (-0.20, 0.00, 0.04)        # V3, V8, V11 in Ry
SHELLS = (3, 8, 11)


def kinetic_unit(a):
    return (2 * np.pi * BOHR / a) ** 2


def reciprocal_vectors(cutoff):
    m = int(np.sqrt(cutoff)) + 1
    return np.array([g for g in itertools.product(range(-m, m + 1), repeat=3)
                     if len({x % 2 for x in g}) == 1
                     and sum(x * x for x in g) <= cutoff])


class Basis:
    """Plane waves at Gamma, with even and odd combinations of G and -G."""

    def __init__(self, cutoff):
        self.g = reciprocal_vectors(cutoff)
        self.n2 = (self.g ** 2).sum(axis=1)
        diff = self.g[:, None, :] - self.g[None, :, :]
        d2 = (diff ** 2).sum(axis=2)
        structure = np.cos(np.pi * diff.sum(axis=2) / 4)
        self.full = [np.diag(self.n2.astype(float))]
        self.full += [np.where(d2 == s, structure, 0.0) for s in SHELLS]
        self.index = {tuple(v): i for i, v in enumerate(self.g)}
        columns = {1: [], -1: []}
        for i, v in enumerate(self.g):
            j = self.index[tuple(-v)]
            if i == j:
                col = np.zeros(len(self.g))
                col[i] = 1.0
                columns[1].append(col)
            elif i < j:
                for parity in (1, -1):
                    col = np.zeros(len(self.g))
                    col[i] = np.sqrt(0.5)
                    col[j] = parity * np.sqrt(0.5)
                    columns[parity].append(col)
        self.u = {p: np.array(c).T for p, c in columns.items()}
        self.block = {p: [u.T @ m @ u for m in self.full]
                      for p, u in self.u.items()}

    @staticmethod
    def combine(parts, v, a):
        return kinetic_unit(a) * parts[0] + sum(
            x * m for x, m in zip(v, parts[1:]))

    def solve(self, v, a=A_LAT):
        even, ce = np.linalg.eigh(self.combine(self.block[1], v, a))
        odd, co = np.linalg.eigh(self.combine(self.block[-1], v, a))
        return even, self.u[1] @ ce, odd, self.u[-1] @ co

    def levels(self, v, a=A_LAT):
        even, _, odd, _ = self.solve(v, a)
        return odd[0], even[1:4].mean()

    def difference(self, v, a=A_LAT):
        singlet, triplet = self.levels(v, a)
        return singlet - triplet


def with_v8(v8):
    return (V_TIN[0], v8, V_TIN[2])


def crossing(basis, target=0.0):
    return brentq(lambda x: basis.difference(with_v8(x)) - target,
                  -0.02, 0.02, xtol=1e-12)


def lower_root(p, q, w):
    return (p + q) / 2 - np.sqrt(((p - q) / 2) ** 2 + w * w)


def closed_levels(v, a=A_LAT):
    v3, v8, v11 = v
    t = kinetic_unit(a)
    return (lower_root(3*t + 3*v8, 4*t + 4*v8, np.sqrt(6) * (v3 + v11)),
            lower_root(3*t - v8, 4*t, np.sqrt(2) * (v3 - v11)))


# Closed 2x2 formulas against diagonalization of the 15-wave matrix.
small = Basis(4)
assert len(small.g) == 15
for v in (V_TIN, (-0.20, 0.012, 0.04), (-0.23, 0.01, 0.06)):
    assert np.allclose(small.levels(v), closed_levels(v), atol=1e-10)

# Basis convergence; the {220} shell must leave the singlet unchanged.
cutoffs = (4, 8, 11, 12, 16, 20, 24, 40, 60)
bases = {c: Basis(c) for c in cutoffs}
ladder = {c: bases[c].difference(V_TIN) * RY for c in cutoffs}
assert abs(ladder[60] - ladder[40]) < 1e-4
assert abs(bases[8].levels(V_TIN)[0] - small.levels(V_TIN)[0]) < 1e-10
assert bases[8].levels(V_TIN)[1] < small.levels(V_TIN)[1] - 1e-3

main = bases[40]
even, c_even, odd, c_odd = main.solve(V_TIN)
singlet_vec, triplet_vec = c_odd[:, :1], c_even[:, 1:4]
assert np.ptp(even[1:4]) < 1e-9
assert even[1] - even[0] > 0.01 and even[4] - even[3] > 0.01
assert odd[1] - odd[0] > 0.01


def s4_character(basis, vectors):
    """Trace of the fourfold rotation-reflection about one atom."""
    moved = [basis.index[(g[1], -g[0], -g[2])] for g in basis.g]
    phase = np.exp(-1j * np.pi * basis.g.sum(axis=1) / 4)
    psi = phase[:, None] * vectors
    return np.sum(psi[moved].conj() * psi)


chi_singlet = s4_character(main, singlet_vec)
chi_triplet = s4_character(main, triplet_vec)
assert abs(chi_singlet - 1) < 1e-8      # odd singlet: Gamma2'
assert abs(chi_triplet + 1) < 1e-8      # even triplet: Gamma25'

shell220 = main.n2 == 8
weight_singlet = np.sum(singlet_vec[shell220] ** 2)
weight_triplet = np.sum(triplet_vec[shell220] ** 2) / 3
assert weight_singlet < 1e-15 and weight_triplet > 1e-3

# Energies again, with the potential summed over two atoms in real space.
n_grid = 32
x = np.arange(n_grid) / n_grid
X, Y, Z = np.meshgrid(x, x, x, indexing="ij")
potential = np.zeros((n_grid,) * 3)
for g in reciprocal_vectors(11):
    norm2 = int(g @ g)
    if norm2 in SHELLS:
        strength = V_TIN[SHELLS.index(norm2)]
        for site in (-0.125, 0.125):
            potential += 0.5 * strength * np.cos(2 * np.pi * (
                g[0]*(X - site) + g[1]*(Y - site) + g[2]*(Z - site)))
for vec, energy in ((singlet_vec[:, 0], odd[0]), (triplet_vec[:, 0], even[1])):
    coeff = np.zeros((n_grid,) * 3, dtype=complex)
    coeff[tuple((main.g % n_grid).T)] = vec
    psi = np.fft.ifftn(coeff) * n_grid ** 3
    value = kinetic_unit(A_LAT) * np.sum(main.n2 * vec ** 2)
    value += np.mean(potential * abs(psi) ** 2)
    assert abs(value - energy) < 1e-9

# Slopes with V8: expectation values against finite differences.
m8 = main.full[2]
slope_singlet = np.trace(singlet_vec.T @ m8 @ singlet_vec)
slope_triplet = np.trace(triplet_vec.T @ m8 @ triplet_vec) / 3
h = 1e-4
upper, lower = main.levels(with_v8(h)), main.levels(with_v8(-h))
numeric = (np.array(upper) - np.array(lower)) / (2 * h)
assert np.allclose(numeric, [slope_singlet, slope_triplet], atol=1e-4)
samples = [main.difference(with_v8(s)) for s in np.linspace(-0.02, 0.02, 17)]
assert np.all(np.diff(samples) > 0)

# Crossing, checked by the position of the threefold level in the full matrix.
v8_star = crossing(main)
v8_small = crossing(small)
v8_linear = -main.difference(V_TIN) / (slope_singlet - slope_triplet)
assert abs(crossing(bases[60]) - v8_star) < 1e-5
for shift, triple in ((-0.001, slice(2, 5)), (0.001, slice(1, 4))):
    spectrum = np.linalg.eigvalsh(
        main.combine(main.full, with_v8(v8_star + shift), A_LAT))
    assert np.ptp(spectrum[triple]) < 1e-9
    assert np.ptp(spectrum[1:5]) > 1e-3

# Rounding of the tabulated form factors.
half_digit = 0.005
single = []
for i in range(3):
    pair = []
    for sign in (-1, 1):
        v = list(V_TIN)
        v[i] += sign * half_digit
        pair.append(main.difference(v) * RY)
    single.append(pair)
corners = [main.difference(np.array(V_TIN) + half_digit * np.array(s)) * RY
           for s in itertools.product((-1, 1), repeat=3)]
assert min(corners) < 0 < max(corners)

# Spin-orbit splitting of a triplet, from effective L=1 and spin matrices.
delta_so = 0.8                      # eV, rough size
L = np.zeros((3, 3, 3), dtype=complex)
for i, j, l in itertools.permutations(range(3)):
    L[i, j, l] = -1j * np.linalg.det(np.eye(3)[[i, j, l]])
pauli = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
ls = sum(np.kron(L[i], pauli[i] / 2) for i in range(3))
raw = np.linalg.eigvalsh(ls)
if np.ptp(raw[:4]) < 1e-9:          # effective L has the opposite sign
    raw = np.linalg.eigvalsh(-ls)
so_levels = raw * delta_so / np.ptp(raw)
assert np.allclose(so_levels[:2], -2 * delta_so / 3)
assert np.allclose(so_levels[2:], delta_so / 3)
v8_so = crossing(main, so_levels[-1] / RY)

gap = main.difference(V_TIN) * RY
strained = main.difference(V_TIN, A_LAT * 1.001) * RY
order = "Gamma2' below Gamma25'" if gap < 0 else "Gamma25' below Gamma2'"
reverse = "raise V8" if v8_star > 0 else "lower V8"
t = kinetic_unit(A_LAT)
e2_small, e25_small = closed_levels(V_TIN)

print(f"lattice constant a = {A_LAT:.2f} angstrom")
print("V3, V8, V11 = " + ", ".join(f"{v:.2f}" for v in V_TIN) + " Ry")
print(f"kinetic unit t = {t:.5f} Ry")
print(f"3t = {3*t:.5f} Ry, 4t = {4*t:.5f} Ry")
print(f"Gamma2' coupling = {np.sqrt(6)*(V_TIN[0]+V_TIN[2]):.5f} Ry")
print(f"Gamma25' coupling = {np.sqrt(2)*(V_TIN[0]-V_TIN[2]):.5f} Ry")
print(f"15 waves: E(Gamma2') = {e2_small*RY:.4f} eV")
print(f"15 waves: E(Gamma25') = {e25_small*RY:.4f} eV")
print(f"15 waves: crossing V8 = {v8_small:.5f} Ry")
print("D = E(Gamma2') - E(Gamma25') against basis:")
for c in cutoffs:
    print(f"  |G|^2 <= {c:2d}, {len(bases[c].g):3d} waves: D = {ladder[c]:.5f} eV")
print(f"converged (|G|^2 <= 40): E(Gamma1) = {even[0]*RY:.4f} eV")
print(f"converged: E(Gamma2') = {odd[0]*RY:.4f} eV")
print(f"converged: E(Gamma25') = {even[1]*RY:.4f} eV")
print(f"converged: E(Gamma15) = {odd[1]*RY:.4f} eV")
print(f"order at V8 = 0: {order}; D = {gap:.4f} eV")
print(f"S4 characters: Gamma2' {chi_singlet.real:.3f}, "
      f"Gamma25' {chi_triplet.real:.3f}")
print(f"{{220}} weight: Gamma2' {weight_singlet:.4f}, "
      f"Gamma25' {weight_triplet:.4f}")
print(f"dE(Gamma2')/dV8 = {slope_singlet:.4f} (Ry per Ry)")
print(f"dE(Gamma25')/dV8 = {slope_triplet:.4f} (Ry per Ry)")
print(f"dD/dV8 = {slope_singlet-slope_triplet:.4f} (Ry per Ry)")
print(f"linear estimate of crossing V8 = {v8_linear:.6f} Ry")
print(f"crossing V8 = {v8_star:.6f} Ry = {v8_star*RY*1000:.2f} meV")
print(f"to reverse the order: {reverse} past this value")
print(f"rounding half-width of each form factor = {half_digit:.3f} Ry")
for name, pair in zip(("V3", "V8", "V11"), single):
    print(f"  {name} -/+ half-width: D = {pair[0]:.4f} / {pair[1]:.4f} eV")
print(f"all three rounded: D from {min(corners):.4f} to {max(corners):.4f} eV")
print(f"rough spin-orbit splitting (input) = {delta_so:.1f} eV")
print(f"quartet shift = {so_levels[-1]:.3f} eV, "
      f"doublet shift = {so_levels[0]:.3f} eV")
print(f"first-order estimate: quartet meets Gamma2' at V8 = {v8_so:.5f} Ry")
print(f"a larger by 0.1 %, same form factors: D = {strained:.5f} eV")
print(f"thermal energy at 280 K = {k_B*280/q_e:.4f} eV")
print("verified")
```

Running it gives:

```
lattice constant a = 6.49 angstrom
V3, V8, V11 = -0.20, 0.00, 0.04 Ry
kinetic unit t = 0.26247 Ry
3t = 0.78740 Ry, 4t = 1.04986 Ry
Gamma2' coupling = -0.39192 Ry
Gamma25' coupling = -0.33941 Ry
15 waves: E(Gamma2') = 6.8753 eV
15 waves: E(Gamma25') = 7.5475 eV
15 waves: crossing V8 = 0.01228 Ry
D = E(Gamma2') - E(Gamma25') against basis:
  |G|^2 <=  4,  15 waves: D = -0.67223 eV
  |G|^2 <=  8,  27 waves: D = -0.20302 eV
  |G|^2 <= 11,  51 waves: D = -0.06280 eV
  |G|^2 <= 12,  59 waves: D = -0.03452 eV
  |G|^2 <= 16,  65 waves: D = -0.03452 eV
  |G|^2 <= 20, 113 waves: D = -0.03817 eV
  |G|^2 <= 24, 137 waves: D = -0.03850 eV
  |G|^2 <= 40, 283 waves: D = -0.03832 eV
  |G|^2 <= 60, 531 waves: D = -0.03832 eV
converged (|G|^2 <= 40): E(Gamma1) = -2.4334 eV
converged: E(Gamma2') = 6.7675 eV
converged: E(Gamma25') = 6.8058 eV
converged: E(Gamma15) = 9.7171 eV
order at V8 = 0: Gamma2' below Gamma25'; D = -0.0383 eV
S4 characters: Gamma2' 1.000, Gamma25' -1.000
{220} weight: Gamma2' 0.0000, Gamma25' 0.0239
dE(Gamma2')/dV8 = 3.5714 (Ry per Ry)
dE(Gamma25')/dV8 = -0.4061 (Ry per Ry)
dD/dV8 = 3.9775 (Ry per Ry)
linear estimate of crossing V8 = 0.000708 Ry
crossing V8 = 0.000709 Ry = 9.64 meV
to reverse the order: raise V8 past this value
rounding half-width of each form factor = 0.005 Ry
  V3 -/+ half-width: D = -0.0883 / 0.0115 eV
  V8 -/+ half-width: D = -0.3100 / 0.2312 eV
  V11 -/+ half-width: D = -0.3345 / 0.2572 eV
all three rounded: D from -0.6613 to 0.5711 eV
rough spin-orbit splitting (input) = 0.8 eV
quartet shift = 0.267 eV, doublet shift = -0.533 eV
first-order estimate: quartet meets Gamma2' at V8 = 0.00566 Ry
a larger by 0.1 %, same form factors: D = -0.03750 eV
thermal energy at 280 K = 0.0241 eV
verified
```
